# Where the Maxwell and Sharvin resistances of a circular contact cross: a program that tests the result

```python
"""
Result under test: for a circular orifice of radius a between identical
free-electron metals, Maxwell's resistance rho/(2a) and Sharvin's resistance
4 rho l/(3 pi a^2) are equal at a = 8 l/(3 pi).
rho = resistivity, l = bulk mean free path, kF = Fermi wave number.
The limits are computed from a disc integral equation and Fermi integrals;
random flights give the resistance between the limits for a mirror-like wall.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_bvp, trapezoid
from scipy.optimize import brentq
from scipy.special import ellipkm1, jv

# Rough copper-like inputs
density_nm3 = 85.0
path_nm = 40.0
temperature = 300.0
hot_temperature = 375.0
electrode_radius_nm = 500.0
wall_thickness_nm = 5.0
bias = 1.0e-4

# Derived formulas evaluated in SI units
density = density_nm3 * 1e27
path = path_nm * 1e-9
fermi_k = (3 * np.pi**2 * density) ** (1 / 3)
fermi_velocity = const.hbar * fermi_k / const.m_e
fermi_energy = (const.hbar * fermi_k) ** 2 / (2 * const.m_e)
resistivity = const.m_e * fermi_velocity / (density * const.e**2 * path)
crossing = 8 * path / (3 * np.pi)


def maxwell(radius):
    return resistivity / (2 * radius)


def sharvin(radius):
    return 4 * resistivity * path / (3 * np.pi * radius**2)


# Maxwell limit: solve for the current density on an equipotential disc.
# Units: a = rho = total voltage = 1; each side carries half the voltage.
# r = sin(theta), and the unknown is current density times cos(theta).
def solve_disc(panels=40):
    edges = np.linspace(0, np.pi / 2, panels + 1)
    middle = (edges[1:] + edges[:-1]) / 2
    field_r = np.sin(middle)
    nodes, weights = np.polynomial.legendre.leggauss(12)
    matrix = np.zeros((panels, panels))
    for j in range(panels):
        for low, high in ((edges[j], middle[j]), (middle[j], edges[j + 1])):
            theta = (high + low) / 2 + (high - low) / 2 * nodes
            w = (high - low) / 2 * weights
            source_r = np.sin(theta)
            total = field_r[:, None] + source_r[None, :]
            diff = field_r[:, None] - source_r[None, :]
            kernel = 4 * ellipkm1((diff / total) ** 2) / total
            matrix[:, j] += kernel @ (w * source_r) / (2 * np.pi)
    profile = np.linalg.solve(matrix, np.full(panels, 0.5))
    ring_area = 2 * np.pi * (np.cos(edges[:-1]) - np.cos(edges[1:]))
    return 1 / np.sum(profile * ring_area), profile


disc_factor, disc_profile = solve_disc()
assert abs(disc_factor - 0.5) < 1e-3
assert np.max(np.abs(disc_profile * np.pi - 1)) < 2e-2


# Closed potential for z >= 0, with a = V = 1
def potential(r, z):
    s = r * r + z * z - 1
    zeta = np.sqrt((s + np.sqrt(s * s + 4 * z * z)) / 2)
    return np.arctan(zeta) / np.pi


h, r0, z0 = 1e-3, 0.8, 0.5
center = potential(r0, z0)
right, left = potential(r0 + h, z0), potential(r0 - h, z0)
up, down = potential(r0, z0 + h), potential(r0, z0 - h)
laplacian = ((right + left + up + down - 4 * center) / h**2
             + (right - left) / (2 * h * r0))
assert abs(laplacian) < 5e-5
wall_slope = (potential(1.5, 1e-4) - potential(1.5, 0.0)) / 1e-4
assert abs(wall_slope) < 1e-3

# Fermi integrals in atomic units at the example's temperature
bohr = const.physical_constants["Bohr radius"][0]
hartree = const.physical_constants["Hartree energy"][0]
mu = fermi_energy / hartree
thermal = const.k * temperature / hartree
energy = np.linspace(0, 1.2 * mu, 200001)
argument = np.clip((energy - mu) / thermal, -500, 500)
occupation = 1 / (1 + np.exp(argument))
window = occupation * (1 - occupation) / thermal
speed = np.sqrt(2 * energy)
levels = speed / np.pi**2
gauss_x, gauss_w = np.polynomial.legendre.leggauss(8)
cosine, cosine_w = (gauss_x + 1) / 2, gauss_w / 2
one_way_cos = 0.5 * np.sum(cosine_w * cosine)
mean_cos2 = np.sum(cosine_w * cosine**2)
n_numeric = trapezoid(levels * occupation, energy)
flux_integral = trapezoid(levels * speed * window, energy)
area_conductance = one_way_cos * flux_integral
conductivity_per_path = mean_cos2 * flux_integral
resistance_unit = const.hbar / const.e**2
rho_numeric = resistance_unit * bohr**2 / (conductivity_per_path * path)
sharvin_numeric = (resistance_unit * bohr**2
                   / (area_conductance * np.pi * crossing**2))
assert abs(n_numeric / (density * bohr**3) - 1) < 1e-4
assert abs(rho_numeric / resistivity - 1) < 1e-4
assert abs(sharvin_numeric / sharvin(crossing) - 1) < 1e-4


# Crossing from the numerical resistances, with l = 1
def numerical_difference(radius):
    diffusive = disc_factor / (conductivity_per_path * radius)
    ballistic = 1 / (area_conductance * np.pi * radius**2)
    return diffusive - ballistic


numerical_ratio = brentq(numerical_difference, 0.05, 20)
assert abs(numerical_ratio / (8 / (3 * np.pi)) - 1) < 2e-3


# Random flights, l = 1. The sign changes at each passage through the disc;
# its mean is the conductance divided by the Sharvin conductance.
def flight_resistance(radius, cutoff, walkers, rng):
    r = radius * np.sqrt(rng.random(walkers))
    x, y, z = r, np.zeros(walkers), np.zeros(walkers)
    sign = np.ones(walkers)
    cos_t = np.sqrt(rng.random(walkers))
    signed_sum = 0.0
    while sign.size:
        count = sign.size
        angle = 2 * np.pi * rng.random(count)
        length = rng.exponential(size=count)
        side = length * np.sqrt(1 - cos_t**2)
        new_x = x + side * np.cos(angle)
        new_y = y + side * np.sin(angle)
        new_z = z + length * cos_t
        hit = np.flatnonzero(z * new_z < 0)
        part = z[hit] / (z[hit] - new_z[hit])
        hit_x = x[hit] + part * (new_x[hit] - x[hit])
        hit_y = y[hit] + part * (new_y[hit] - y[hit])
        sign[hit[hit_x**2 + hit_y**2 < radius**2]] *= -1
        inside = new_x**2 + new_y**2 + new_z**2 < cutoff**2
        signed_sum += np.sum(sign[~inside])
        x, y, z = new_x[inside], new_y[inside], new_z[inside]
        sign = sign[inside]
        cos_t = 2 * rng.random(sign.size) - 1
    mean = signed_sum / walkers
    error = np.sqrt((1 - mean**2) / walkers) / mean**2
    # An absorbing boundary acts about 0.71 mean free paths further out.
    # Add the diffusive resistance outside it, in units of Sharvin's.
    outer = (3 * np.pi * radius / 8) * 2 * radius / (np.pi * (cutoff + 0.71))
    return 1 / mean + outer, error


rng = np.random.default_rng(12345)
ratio = crossing / path
cases = [(0.2, 12.0, 50000), (ratio, 12.0, 150000), (4.0, 24.0, 60000)]
flights = []
for scaled_radius, cutoff, walkers in cases:
    value, error = flight_resistance(scaled_radius, cutoff, walkers, rng)
    maxwell_part = maxwell(scaled_radius * path) / sharvin(scaled_radius * path)
    assert value > max(1, maxwell_part) - 3 * error
    assert value < 1 + maxwell_part + 3 * error
    flights.append((scaled_radius * path, value, error))
cross_value, cross_error = flights[1][1:]
assert 1 + 5 * cross_error < cross_value < 2 - 5 * cross_error
short_value, short_error = flight_resistance(ratio, 7.0, 60000, rng)
# Allowance covers sampling noise and the approximate boundary correction.
assert abs(short_value - cross_value) < 0.02 + 4 * (short_error + cross_error)

# Discrete modes of a hard-wall circular channel: count Bessel zeros
size = fermi_k * crossing
mode_count = 0
for order in range(int(size) + 1):
    grid = np.linspace(order, size, int((size - order) / 0.5) + 2)
    values = jv(order, grid)
    zeros = np.count_nonzero(values[1:] * values[:-1] < 0)
    mode_count += zeros * (1 if order == 0 else 2)
continuous_modes = size**2 / 4
mode_shortfall = 1 - mode_count / continuous_modes
assert abs(mode_shortfall) < 0.01

# Electronic heat flow in a diffusive contact: test at a large 0.1 V bias
lorenz = np.pi**2 / 3 * (const.k / const.e) ** 2


def peak_temperature(voltage):
    return np.sqrt(temperature**2 + voltage**2 / (4 * lorenz))


test_bias = 0.1
source = test_bias**2 / lorenz / temperature**2
mesh = np.linspace(-0.5, 0.5, 41)
heat = solve_bvp(
    lambda x, y: np.vstack((y[1] / y[0], -source * np.ones_like(x))),
    lambda left_y, right_y: np.array([left_y[0] - 1, right_y[0] - 1]),
    mesh, np.vstack((np.ones_like(mesh), -source * mesh)), tol=1e-6)
assert heat.success
heat_peak = temperature * heat.sol(0.0)[0]
assert abs(heat_peak / peak_temperature(test_bias) - 1) < 1e-4

# Other neglected effects
outer_share = 1 - 2 * potential(0.0, electrode_radius_nm * 1e-9 / crossing)
channel = resistivity * wall_thickness_nm * 1e-9 / (np.pi * crossing**2)
wall_share = channel / maxwell(crossing)
hot_path = path * temperature / hot_temperature
hot_crossing = 8 * hot_path / (3 * np.pi)
actual = cross_value * sharvin(crossing)
current = bias / actual
current_density = current / (np.pi * crossing**2)
# Difference of squares avoids loss of digits for a tiny temperature rise.
heating = (bias**2 / (4 * lorenz)) / (peak_temperature(bias) + temperature)

print(f"electron density (rough input): {density_nm3:.1f} nm^-3")
print(f"mean free path (rough input): {path_nm:.1f} nm")
print(f"temperature: {temperature:.0f} K")
print(f"Fermi wave number: {fermi_k * 1e-9:.3f} nm^-1")
print(f"Fermi energy: {fermi_energy / const.e:.3f} eV")
print(f"resistivity: {resistivity * 1e8:.4f} microohm cm")
print(f"resistivity times path: {resistivity * path * 1e18:.2f} ohm nm^2")
print(f"disc solver R a/rho: {disc_factor:.6f} (dimensionless)")
print(f"one-way cosine average: {one_way_cos:.6f} (dimensionless)")
print(f"mean squared cosine: {mean_cos2:.6f} (dimensionless)")
print(f"crossing a/l, formula: {ratio:.6f} (dimensionless)")
print(f"crossing a/l, numerical: {numerical_ratio:.6f} (dimensionless)")
print(f"crossing radius: {crossing * 1e9:.3f} nm")
print(f"crossing diameter: {2 * crossing * 1e9:.3f} nm")
print(f"Maxwell resistance at crossing: {maxwell(crossing):.5f} ohm")
print(f"Sharvin resistance at crossing: {sharvin(crossing):.5f} ohm")
for radius, value, error in flights:
    unit = sharvin(radius)
    print(f"radius {radius * 1e9:.2f} nm: Maxwell {maxwell(radius):.5f} ohm")
    print(f"  Sharvin {unit:.5f} ohm")
    print(f"  random flights {value * unit:.5f} ohm")
    print(f"  standard error {error * unit:.5f} ohm")
print(f"flight R / Sharvin R at crossing: {cross_value:.3f} (dimensionless)")
print(f"  its standard error: {cross_error:.3f} (dimensionless)")
print(f"same ratio, shorter cutoff: {short_value:.3f} (dimensionless)")
print(f"  its standard error: {short_error:.3f} (dimensionless)")
print(f"kF times crossing radius: {size:.2f} (dimensionless)")
print(f"counted transverse modes: {mode_count} (number)")
print(f"continuous mode estimate: {continuous_modes:.1f} (number)")
print(f"mode shortfall: {100 * mode_shortfall:.3f} percent")
print(f"kT/Fermi energy: {thermal / mu:.5f} (dimensionless)")
print(f"electrode radius: {electrode_radius_nm:.0f} nm")
print(f"Maxwell share outside it: {100 * outer_share:.2f} percent")
print(f"wall thickness: {wall_thickness_nm:.1f} nm")
print(f"uniform ohmic channel / Maxwell R: {100 * wall_share:.2f} percent")
print(f"hot operating temperature: {hot_temperature:.0f} K")
print(f"mean free path when hot: {hot_path * 1e9:.2f} nm")
print(f"crossing radius when hot: {hot_crossing * 1e9:.2f} nm")
print(f"applied bias: {bias * 1e3:.2f} mV")
print(f"current at crossing: {current * 1e3:.4f} mA")
print(f"mean current density: {current_density * 1e-10:.3f} MA/cm^2")
print(f"estimated peak heating: {heating * 1e3:.4f} mK")
print("all assertions hold")
```

It prints:

```
electron density (rough input): 85.0 nm^-3
mean free path (rough input): 40.0 nm
temperature: 300 K
Fermi wave number: 13.602 nm^-1
Fermi energy: 7.049 eV
resistivity: 1.6436 microohm cm
resistivity times path: 657.43 ohm nm^2
disc solver R a/rho: 0.499984 (dimensionless)
one-way cosine average: 0.250000 (dimensionless)
mean squared cosine: 0.333333 (dimensionless)
crossing a/l, formula: 0.848826 (dimensionless)
crossing a/l, numerical: 0.848854 (dimensionless)
crossing radius: 33.953 nm
crossing diameter: 67.906 nm
Maxwell resistance at crossing: 0.24204 ohm
Sharvin resistance at crossing: 0.24204 ohm
radius 8.00 nm: Maxwell 1.02723 ohm
  Sharvin 4.35972 ohm
  random flights 5.14929 ohm
  standard error 0.01434 ohm
radius 33.95 nm: Maxwell 0.24204 ohm
  Sharvin 0.24204 ohm
  random flights 0.44336 ohm
  standard error 0.00166 ohm
radius 160.00 nm: Maxwell 0.05136 ohm
  Sharvin 0.01090 ohm
  random flights 0.05964 ohm
  standard error 0.00108 ohm
flight R / Sharvin R at crossing: 1.832 (dimensionless)
  its standard error: 0.007 (dimensionless)
same ratio, shorter cutoff: 1.829 (dimensionless)
  its standard error: 0.010 (dimensionless)
kF times crossing radius: 461.84 (dimensionless)
counted transverse modes: 53089 (number)
continuous mode estimate: 53324.2 (number)
mode shortfall: 0.441 percent
kT/Fermi energy: 0.00367 (dimensionless)
electrode radius: 500 nm
Maxwell share outside it: 4.32 percent
wall thickness: 5.0 nm
uniform ohmic channel / Maxwell R: 9.38 percent
hot operating temperature: 375 K
mean free path when hot: 32.00 nm
crossing radius when hot: 27.16 nm
applied bias: 0.10 mV
current at crossing: 0.2255 mA
mean current density: 6.228 MA/cm^2
estimated peak heating: 0.1706 mK
all assertions hold
```
